# Largest deflection by a repulsive spherical step below the collision energy

## Problem

A projectile of mass $M_1$ meets a target of mass $M_2$ that is initially at rest. Their interaction depends on the separation $r$ alone and is a repulsive spherical step:

$$V(r)=\begin{cases}V_0, & r<a\\ 0, & r>a\end{cases}\qquad 0<V_0<E_c .$$

Here $E_c=\tfrac12\mu v^2$ is the energy in the centre-of-mass frame, $\mu=M_1M_2/(M_1+M_2)$ is the reduced mass and $v$ is the initial relative speed. The impact parameter $b\ge 0$ is the distance by which the initial straight path would miss the centre. The deflection $\theta$ is the angle between the initial and final relative velocities, and exact backscattering means $\theta=\pi$.

Using classical mechanics, find the largest deflection over all $b$ and decide whether exact backscattering can occur. Then evaluate the result for $E_c=50$ eV, $V_0=20$ eV and $a=1.2$ angstrom, with the masses of nitrogen (14.007 u) and copper (63.546 u).

The algebra may be read in atomic units, with masses in electron masses. Being classical, it contains no $\hbar$.

## A tempting solution

The force is repulsive and acts along the radius, so the particle bounces off the sphere as from a hard wall. It arrives at an angle $\alpha$ to the normal, with $\sin\alpha=b/a$, and leaves at the same angle on the other side of the normal. Therefore

$$\theta=\pi-2\alpha=2\arccos\frac ba .$$

This is largest for the head-on collision, $b=0$, where $\theta=\pi$. The particle returns along its own path.

## Where it fails

The reflection law is correct for a particle that is reflected. The fault is the assumption that every particle is reflected.

The wall can change only the radial velocity. On arrival the radial speed is $v\cos\alpha$, so the energy available for climbing the step is

$$E_r=\tfrac12\mu v^2\cos^2\alpha=E_c\left(1-\frac{b^2}{a^2}\right).$$

A head-on particle has $E_r=E_c>V_0$. It climbs the step, crosses the sphere more slowly, and regains its speed on leaving. Its deflection is zero, not $\pi$.

## Correct solution

**Which particles enter.** Entry requires $E_r>V_0$, that is

$$\frac{b^2}{a^2}<1-\frac{V_0}{E_c}.$$

With

$$n=\sqrt{1-\frac{V_0}{E_c}},\qquad 0<n<1,$$

particles with $b<na$ enter, those with $na<b<a$ are reflected, and those with $b>a$ miss the sphere.

**Refraction at entry.** Inside, energy conservation gives a speed $v'$ with $\tfrac12\mu v'^2=E_c-V_0=n^2E_c$, so $v'=nv$. The tangential velocity is unchanged. If $\beta$ is the angle between the inner path and the normal, then

$$nv\sin\beta=v\sin\alpha\quad\Rightarrow\quad \sin\beta=\frac{b}{na}.$$

Since $n<1$, $\beta>\alpha$.

**The entering branch.** Let the particle arrive along $+x$ at height $y=b$, and measure directions anticlockwise from $+x$. The entry point is at polar angle $\pi-\alpha$, so the inward normal points along $-\alpha$. The incoming velocity has direction $0=-\alpha+\alpha$. After entry the angle to this normal is $\beta$, so the direction is $\beta-\alpha$.

The inner path is a chord, and a chord makes equal angles with the normals at its two ends. The particle moves clockwise about the centre, so at the exit its direction is the outward normal's direction $\varphi_2$ minus $\beta$:

$$\beta-\alpha=\varphi_2-\beta\quad\Rightarrow\quad\varphi_2=2\beta-\alpha .$$

At the exit the tangential velocity is again kept and the speed returns to $v$. The angle to the normal therefore returns from $\beta$ to $\alpha$, and the final direction is $\varphi_2-\alpha$. Hence

$$\theta=2(\beta-\alpha)=2\left[\arcsin\frac{b}{na}-\arcsin\frac ba\right],\qquad b<na .$$

Its derivative is

$$\frac{d\theta}{db}=2\left[\frac1{\sqrt{n^2a^2-b^2}}-\frac1{\sqrt{a^2-b^2}}\right]>0,$$

because the first square root is the smaller. The deflection rises from zero at $b=0$.

**The reflected branch.** Here the hard-wall formula does apply:

$$\theta=2\arccos\frac ba,\qquad \frac{d\theta}{db}=-\frac{2}{\sqrt{a^2-b^2}}<0,\qquad na<b<a .$$

The deflection falls to zero at $b=a$.

**The maximum.** As $b\to na$ from below, the entering branch tends to

$$2\left[\frac\pi2-\arcsin n\right]=2\arccos n .$$

As $b\to na$ from above, the reflected branch tends to the same value. At $b=na$ itself the inner path is tangent to the sphere and its chord has zero length, so this common value is the deflection there. One branch rises to it and the other falls from it, so

$$\boxed{\theta_{\max}=2\arccos\sqrt{1-\frac{V_0}{E_c}}}\qquad\text{at } b=na .$$

Since $n>0$, $\arccos n<\pi/2$ and $\theta_{\max}<\pi$. Exact backscattering does not occur.

## Limits and the role of the conditions

For a low step, $\sin(\theta_{\max}/2)=\sqrt{1-n^2}=\sqrt{V_0/E_c}$ gives $\theta_{\max}\approx2\sqrt{V_0/E_c}$, which vanishes with $V_0$.

As $V_0$ approaches $E_c$ from below, $n\to0$ and $\theta_{\max}=\pi-2\arcsin n\approx\pi-2n$. For $V_0/E_c=0.99$ the maximum is $168.52^\circ$, and for $0.9999$ it is $178.85^\circ$. The impact parameter $na$ that gives it shrinks towards zero, yet the particle at $b=0$ still passes straight through.

If $V_0>E_c$, no particle can enter. The tempting solution is then correct, and $\theta=\pi$ at $b=0$.

The absence of exact backscattering does not depend on the wall being sharp. Take any continuous, bounded $V(r)\ge0$ that never increases with $r$, vanishes at large $r$ and stays below $E_c$. For $b=0$ the particle passes through the centre. For $b>0$ let $u=1/r$, with $u_m$ its value at closest approach. Angular momentum and energy conservation give the polar angle swept during the collision:

$$\Delta\varphi=2\int_0^{u_m}\frac{b\,du}{\sqrt{1-V/E_c-b^2u^2}},\qquad \theta=\pi-\Delta\varphi .$$

At closest approach the radial velocity is zero, so $V(r_m)/E_c=1-b^2u_m^2$. Farther out $V\le V(r_m)$, so the quantity under the root is at least $b^2(u_m^2-u^2)$. Therefore

$$0<\Delta\varphi\le2\int_0^{u_m}\frac{du}{\sqrt{u_m^2-u^2}}=\pi ,$$

and $0\le\theta<\pi$. The value $2\arccos n$, in contrast, belongs to the sharp step.

## Recoil energy and laboratory angle

The relative momentum keeps its magnitude $\mu v$ and turns through $\theta$, so the momentum given to the target is $2\mu v\sin(\theta/2)$. The target's recoil energy is

$$T=\frac{[2\mu v\sin(\theta/2)]^2}{2M_2}=\frac{4\mu E_c}{M_2}\sin^2\frac\theta2=\frac{4M_1E_c}{M_1+M_2}\sin^2\frac\theta2 ,$$

where $\mu v^2=2E_c$ was used. Inserting $\sin^2(\theta_{\max}/2)=V_0/E_c$ gives

$$T_{\max}=\frac{4M_1V_0}{M_1+M_2}.$$

For fixed masses and fixed $V_0$, the largest recoil energy is the same at every $E_c>V_0$. A faster projectile carries more momentum but is turned through a smaller maximum angle.

In the laboratory, the centre-of-mass velocity is added to the projectile's velocity. The final direction is that of the vector $(\cos\theta+M_1/M_2,\ \sin\theta)$. Exact reversal needs $\sin\theta=0$ and a negative first component. Because $\theta<\pi$, the first condition leaves only $\theta=0$, which is forward motion. Exact backscattering is therefore absent in the laboratory frame too.

## Numbers

The laboratory energy is $E_0=E_c(M_1+M_2)/M_2=61.02$ eV. The other quantities follow:

$$n=\sqrt{1-\frac{20}{50}}=0.7746,\qquad na=0.9295\ \text{angstrom},$$

$$\theta_{\max}=2\arccos(0.7746)=1.3694\ \text{rad}=78.46^\circ .$$

The corresponding laboratory angle is $66.78^\circ$. The largest recoil energy is

$$T_{\max}=\frac{4(14.007)(20)}{14.007+63.546}=14.45\ \text{eV}.$$

The tempting solution, with $\theta=\pi$, would give 36.12 eV. The two branches give these deflections:

| $b/a$ | branch | $\theta$ |
|---|---|---|
| 0 | enters | $0^\circ$ |
| 0.30 | enters | $10.66^\circ$ |
| 0.60 | enters | $27.80^\circ$ |
| 0.85 | reflected | $63.58^\circ$ |
| 0.95 | reflected | $36.39^\circ$ |

## The step beside a real nitrogen–copper collision

For an ion that enters the copper with an energy of some keV or more, 61 eV belongs to the last part of its path. The step is a rough stand-in for the outer repulsion. The published Ziegler–Biersack–Littmark (ZBL) universal potential, itself an approximation, gives 24.6 eV at $r=1.2$ angstrom, somewhat above the chosen $V_0$. It keeps rising inward, however, and reaches 50 eV at 1.00 angstrom. A head-on ion is therefore turned back: numerical integration of the motion at $b=0.001$ angstrom gives $179.85^\circ$. The unbounded atomic core breaks the condition $V<E_c$, and with it the conclusion about backscattering. At $b=na$ the ZBL deflection is $57.8^\circ$, against $78.46^\circ$ for the step. These numbers belong to the ZBL model. ZBL is meant for close collisions and contains no chemical bonding, so near 1.2 angstrom it can be far from the real pair. A density-functional estimate for neutral CuN (PBE, def2-SVP basis, triplet state, basis convergence not tested) gives only about 6 eV at 1.2 angstrom, which suggests that the real repulsive wall lies farther in. The turning back of a head-on ion needs only the unbounded core and survives this uncertainty.

The wall thickness matters as well. Replace the step by $V_0/[1+e^{(r-a)/w}]$, with $V_0$, $a$ and $E_c$ held fixed, and integrate the motion for a range of $b$. The largest deflection found is $39.7^\circ$ for $w=0.10$ angstrom, about half the sharp-step value. Even for $w/a=0.0004$ the largest deflection found lies about $1.8^\circ$ below $\theta_{\max}$.

Two further omissions concern the solid. With a rough copper lattice constant of 3.6 angstrom, neighbouring atoms are 2.55 angstrom apart. An ion on the line between them, 1.2 angstrom from one, is 1.35 angstrom from the other. ZBL gives 15.2 eV at that distance and the density-functional estimate less than 1 eV, so the size of this energy is uncertain. The ion is nearly as close to the second atom as to the first, so treating one collision at a time is crude at this energy. The Lindhard–Scharff formula estimates the energy lost to electrons over a path $2a$ as 3.1 eV, about 5% of $E_0$. The ion moves at only 0.013 of the Bohr speed, so this is an extrapolation and indicates an order of magnitude at best.

Quantum mechanics also changes the ideal problem. For a plane sharp step at normal incidence, let the incident, reflected and transmitted amplitudes be $1$, $R$ and $S$. The wave number falls from $k$ to $nk$, and continuity of the wave and its slope requires $1+R=S$ and $1-R=nS$. Hence

$$|R|^2=\left(\frac{1-n}{1+n}\right)^2=0.0161 .$$

A wave is thus partly reflected even though $V_0<E_c$. This plane-wall value estimates only the first reflection of a head-on particle. It does not give the total backward scattering from the sphere, to which waves reflected inside also contribute. The outer reflection alone would give a cross-section $a^2|R|^2/4$ per unit solid angle at $\theta=\pi$. A partial-wave sum for the sharp sphere gives about 70 times that. The value also requires a wall far thinner than the de Broglie wavelength $\lambda$, here 0.012 angstrom: the smooth wall gives $|R|^2=0.0155$ at $w=0.01\lambda$ but only $0.0008$ at $w=0.1\lambda$. For the smooth wall with $w=0.10$ angstrom, the known plane-wall solution, quoted without derivation, is

$$|R|^2=\frac{\sinh^2[\pi wk(1-n)]}{\sinh^2[\pi wk(1+n)]},$$

which is about $3\times10^{-222}$. For a wall of that thickness, quantum reflection at normal incidence is negligible.

Numerical values quoted here were computed with a short program.
